# Ge pile-up under a steam oxide: recovering $g$ and $D$

## Data and question

A thick Si$_{1-x}$Ge$_x$ crystal with initial Ge fraction $x_0$ = 0.300 ± 0.005 is oxidized in steam at 800 °C. I want two parameters of the pile-up model: the dimensionless recession rate $g$ and the Ge–Si interdiffusion coefficient $D$. All readings below were made up for this exercise and rounded as data are.

The recession $s$ is the distance the oxide/alloy interface has moved into the crystal, measured against a deep marker. The fraction $x_s$ is read on the alloy side of that interface.

| $t$ (s) | $s$ (nm) | $x_s$ |
|---|---|---|
| 3600 | 20.3 | 0.77 |
| 7200 | 28.1 | 0.79 |
| 14400 | 40.4 | 0.78 |

Each $s$ carries ± 0.8 nm and each $x_s$ carries ± 0.02. Every ± in these notes is one standard deviation, and I take the reading errors as independent. One more reading is held back from the fit: at the last time, 30 nm below the interface, the Ge fraction is 0.47 ± 0.02.

## Model

My premises:

- Only Si enters the oxide; all Ge is rejected into the alloy.
- The number of atoms per volume is the same at every composition, so $s$ measures the Si removed.
- $D$ is constant, and the crystal is a half-space with $x\to x_0$ at depth.
- The recession is parabolic from $t=0$: $s=2g\sqrt{Dt}$.

Let $z$ be depth from the original surface. For $z>s$ the fraction obeys $\partial_t x=D\,\partial_z^2x$. No Ge crosses the moving interface, so its flux relative to that interface vanishes:

$$-D\,\partial_z x\big|_{s}=x_s\,\frac{ds}{dt},\qquad \frac{ds}{dt}=g\sqrt{\frac{D}{t}} .$$

I try $x=x_0+A\,\mathrm{erfc}\!\left(z/2\sqrt{Dt}\right)$, which solves the diffusion equation. The interface condition becomes

$$\frac{A\,e^{-g^2}}{\sqrt\pi}=g\,x_s\quad\Rightarrow\quad A=\sqrt\pi\,g\,e^{g^2}x_s .$$

Setting $z=s$ in the profile then gives

$$x_s=\frac{x_0}{1-F(g)},\qquad F(g)=\sqrt\pi\,g\,e^{g^2}\mathrm{erfc}\,g .$$

Time has dropped out: the model requires the same $x_s$ in all three rows.

Before inverting, I check that $g$ is unique. An equivalent form is

$$F(g)=\int_0^\infty e^{-w-w^2/4g^2}\,dw .$$

The integrand grows with $g$ at every $w>0$, so $F$ rises steadily from 0 to 1. Any ratio $x_s/x_0>1$ therefore fixes one $g$.

## Inversion

**Recession.** I fit $s=K\sqrt t$ by least squares with equal weights:

$$K=\frac{\sum_i s_i\sqrt{t_i}}{\sum_i t_i},\qquad \sigma_K=\frac{\sigma_s}{\sqrt{\sum_i t_i}} .$$

The second formula follows because $K$ is linear in the $s_i$, with coefficients $\sqrt{t_i}/\sum_j t_j$. The data give $K^2$ = 0.112 nm²/s, with a relative error in $K$ of 1.5 %. Each fitted recession lies within one standard deviation of its reading.

**Interface fraction.** The mean is $\bar x_s$ = 0.780 ± 0.012, where the error is $\sigma_x/\sqrt3$. Each reading lies within its own standard deviation of this mean, so the data agree with a constant $x_s$.

**Parameters.** I need $F(g)=1-x_0/\bar x_s$ = 0.615. The numerical root is $g$ = 0.622. Comparing $K\sqrt t$ with $2g\sqrt{Dt}$ gives

$$D=\frac{K^2}{4g^2},$$

which is 0.0726 nm²/s.

## How the errors carry through

Write $r=x_0/\bar x_s=1-F(g)$. Differentiating $F$ gives

$$F'(g)=\frac{F}{g}-2g(1-F)=\frac{1-r-2g^2r}{g}.$$

Since $\delta r=-F'\,\delta g$ and $\delta r/r=\delta x_0/x_0-\delta\bar x_s/\bar x_s$,

$$\frac{\delta g}{g}=q\left(\frac{\delta\bar x_s}{\bar x_s}-\frac{\delta x_0}{x_0}\right),\qquad q=\frac{r}{1-r-2g^2r}.$$

Here $q$ = 1.21, so a relative error in the ratio $\bar x_s/x_0$ is amplified on its way to $g$. From $D=K^2/4g^2$,

$$\frac{\delta D}{D}=2\frac{\delta K}{K}-2\frac{\delta g}{g}.$$

The errors in $K$, $\bar x_s$ and $x_0$ are independent, so to first order

$$\left(\frac{\sigma_D}{D}\right)^2=4\left(\frac{\sigma_K}{K}\right)^2+4q^2\left[\left(\frac{\sigma_{\bar x}}{\bar x_s}\right)^2+\left(\frac{\sigma_{x_0}}{x_0}\right)^2\right].$$

The recession contributes 3.0 % and the two fractions together 5.4 %. Composition is thus the larger source of error in $D$. My results are:

- $g$ = 0.622 ± 0.017
- $D$ = 0.0726 ± 0.0045 nm²/s

## Test on the held-back reading

At distance $\zeta$ below the interface the fitted profile is

$$x=x_0+(\bar x_s-x_0)\,\frac{\mathrm{erfc}\!\left(g+\zeta/2\sqrt{Dt}\right)}{\mathrm{erfc}\,g}.$$

For the held-back depth and time it predicts 0.458. The reading was 0.47 ± 0.02, so the two agree within the reading's standard deviation.

## Using $D$ for a film on an insulator

Now I take a model film of the same initial mean fraction on an insulator that blocks Ge. Its assumed initial thickness is 30 nm, and I assume the same constant $D$. With $h$ the thickness, $n$ the atoms per volume and $x$ the mean fraction, retained Ge requires

$$x_f n_f h_f=x_0n_0h_0 .$$

With equal densities, condensing to an assumed mean fraction of 0.60 leaves 15.0 nm.

How fast may the interface recede if the film is to stay nearly uniform? I choose a schedule with $vh=pD$, where $v=-dh/dt$ and $p$ is constant. Then $h^2=2pD\tau$, with $\tau$ the time left until $h$ would reach zero. Measuring $y$ upward from the insulator, I find that

$$x(y,\tau)=\frac{C}{\sqrt\tau}\,e^{y^2/4D\tau}$$

satisfies the diffusion equation, zero flux at $y=0$, and the rejection condition $D\,\partial_yx=vx$ at $y=h$. For a film that starts with this profile,

$$\frac{x(h)}{x(0)}=e^{vh/2D}.$$

The film is therefore nearly uniform when $vh/D\ll1$, and on this schedule the ratio stays fixed as the film thins.

I allow an assumed top-to-bottom ratio of 1.05. Then $p=2\ln[x(h)/x(0)]$ = 0.0976, and the initial speed is $v_0=pD/h_0$ = 2.36 × 10⁻⁴ nm/s. Integrating $h\,dh/dt=-pD$ gives the duration

$$t_f=\frac{h_0^2-h_f^2}{2pD},$$

or 4.76 × 10⁴ s. For fixed film parameters, $v_0\propto D$ and $t_f\propto1/D$, so to first order both inherit the relative error of $D$, 6.2 %.